**Hylleraas generating integral and a two-parameter helium energy**

The program tests $G(a,b,c)=16\pi^2/[(a+b)(b+c)(c+a)]$ for the integral of $e^{-ar_1-br_2-cr_{12}}/(r_1r_2r_{12})$ over both electron positions, where $r_1,r_2$ are distances from the nucleus, $r_{12}$ is the electron separation and all pair sums are positive. It asserts agreement with a Fourier-space integral, with spatial quadrature (including a negative $c$) and, within 1%, with six-dimensional Monte Carlo integration. It also asserts the perimetric Jacobian $1/4$, the octant domain on random samples, the linear divergence at $b+c=0$, and four integrals obtained by differentiating $G$. For $a,b,c=1.3,0.7,0.5$ bohr$^{-1}$, the closed form gives 36.554 bohr$^3$ and Monte Carlo gives $36.57\pm0.10$ bohr$^3$, where the uncertainty is one standard error. For helium with $\psi=(1+\kappa r_{12})e^{-\alpha(r_1+r_2)}$, the output gives $\alpha=1.8497$ and $\kappa=0.3658$ bohr$^{-1}$, with energy $-2.89112$ hartree. This is 0.04346 hartree below the optimum at $\kappa=0$. The program asserts the virial relation at the optimum and agreement within $5\times10^{-5}$ hartree with the energy from a finite-difference Hamiltonian.

## Program and output

```python
"""Test of the generating integral
    G(a,b,c) = int d^3r1 d^3r2 exp(-a r1-b r2-c r12)/(r1 r2 r12)
             = 16 pi^2/((a+b)(b+c)(c+a)),  all pair sums positive.
r1, r2: distances from the origin; r12: distance between the particles.
Perimetric coordinates: x=r2+r12-r1, y=r1+r12-r2, z=r1+r2-r12.
J(l,m,n) has powers r1^(l-1) r2^(m-1) r12^(n-1) and follows from
derivatives of G. Application: helium, psi=(1+kappa r12)exp(-alpha(r1+r2)).
Hartree atomic units are used unless another unit is printed.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar


def closed_form(a, b, c):
    return 16 * np.pi**2 / ((a + b) * (b + c) * (c + a))


def laguerre_nodes(rate, count=40):
    """Nodes and weights for an integral over [0, infinity)."""
    t, w = np.polynomial.laguerre.laggauss(count)
    return t / rate, w * np.exp(t) / rate


def integrate_pair(function, rho, rho_weight, count=40):
    """Integrate over r1, r2 and the angle between them.

    rho=r1+r2, q=(r1-r2)/rho, cos(theta)=1-2s^2.
    Cubic node maps resolve the point where the particles meet.
    """
    t, w = np.polynomial.legendre.leggauss(count)
    v = (t + 1) / 2
    half = v**3
    half_weight = 3 * v**2 * w / 2
    q = np.concatenate((-half, half))
    q_weight = np.concatenate((half_weight, half_weight))
    R, Q, S = np.meshgrid(rho, q, half, indexing="ij")
    r1, r2 = R * (1 + Q) / 2, R * (1 - Q) / 2
    r12 = R * np.sqrt(Q**2 + (1 - Q**2) * S**2)
    weight = (rho_weight[:, None, None] * q_weight[None, :, None]
              * half_weight[None, None, :])
    element = 8 * np.pi**2 * r1**2 * r2**2 * (R / 2) * 4 * S
    return np.sum(weight * element * function(r1, r2, r12))


def generating_integrand(a, b, c):
    return lambda r1, r2, r12: (
        np.exp(-a * r1 - b * r2 - c * r12) / (r1 * r2 * r12))


# Geometry: the Jacobian and both directions of the domain statement.
x, y, z = sp.symbols("x y z", nonnegative=True)
distances = sp.Matrix([(y + z) / 2, (x + z) / 2, (x + y) / 2])
jacobian = abs(distances.jacobian([x, y, z]).det())
assert jacobian == sp.Rational(1, 4)
rng = np.random.default_rng(12345)
px, py, pz = rng.exponential(size=(3, 10000))
d1, d2, d12 = (py + pz) / 2, (px + pz) / 2, (px + py) / 2
cosine = (d1**2 + d2**2 - d12**2) / (2 * d1 * d2)
assert np.max(np.abs(cosine)) <= 1 + 1e-9
points1, points2 = rng.normal(size=(2, 10000, 3))
d1 = np.linalg.norm(points1, axis=1)
d2 = np.linalg.norm(points2, axis=1)
d12 = np.linalg.norm(points1 - points2, axis=1)
assert min((d2 + d12 - d1).min(), (d1 + d12 - d2).min(),
           (d1 + d2 - d12).min()) >= -1e-12

# Six-dimensional integration from the definition.
a0, b0, c0 = 1.3, 0.7, 0.5
exact = closed_form(a0, b0, c0)
samples = 600000


def sample_positions(rate):
    direction = rng.normal(size=(samples, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    return direction * rng.gamma(2, 1 / rate, samples)[:, None]


separation = np.linalg.norm(
    sample_positions(a0) - sample_positions(b0), axis=1)
values = ((4 * np.pi)**2 / (a0**2 * b0**2)
          * np.exp(-c0 * separation) / separation)
monte_carlo = values.mean()
standard_error = values.std(ddof=1) / np.sqrt(samples)
# One percent allows for several statistical standard errors.
assert abs(monte_carlo / exact - 1) < 0.01


def fourier_integral(a, b, c):
    """Convolution theorem with transforms 4 pi/(k^2+rate^2)."""
    return 32 * np.pi * quad(
        lambda k: k**2 / ((k*k + a*a) * (k*k + b*b) * (k*k + c*c)),
        0, np.inf, epsabs=1e-12, epsrel=1e-11)[0]


for rates in ((a0, b0, c0), (1.0, 1.0, 1.0), (2.1, 0.4, 1.6)):
    assert np.isclose(fourier_integral(*rates), closed_form(*rates),
                      rtol=1e-8)
fourier = fourier_integral(a0, b0, c0)

# Spatial quadrature, also with one negative exponent parameter.
rho, rho_weight = laguerre_nodes(0.5)
spatial = integrate_pair(generating_integrand(a0, b0, c0),
                         rho, rho_weight)
negative_c = -0.4
negative_value = integrate_pair(
    generating_integrand(a0, b0, negative_c), rho, rho_weight)
assert np.isclose(spatial, exact, rtol=1e-6)
assert np.isclose(negative_value, closed_form(a0, b0, negative_c),
                  rtol=1e-6)

# At b+c=0 the integral grows linearly with the cutoff on r1+r2.
edge_b, edge_c = 0.4, -0.4
t, w = np.polynomial.legendre.leggauss(60)
growth = integrate_pair(generating_integrand(a0, edge_b, edge_c),
                        30 + 10 * t, 10 * w) / 20
growth_formula = 16 * np.pi**2 / ((a0 + edge_b) * (a0 + edge_c))
assert np.isclose(growth, growth_formula, rtol=1e-5)

# Integrals with higher powers from derivatives of G.
A, B, C = sp.symbols("A B C", real=True)
G = 16 * sp.pi**2 / ((A + B) * (B + C) * (C + A))


def derivative_integral(l, m, n, a, b, c):
    result = G
    for symbol, order in ((A, l), (B, m), (C, n)):
        if order:
            result = sp.diff(result, symbol, order)
    return (-1)**(l + m + n) * result.subs({A: a, B: b, C: c})


for l, m, n in ((1, 1, 1), (2, 1, 0), (0, 3, 1), (1, 1, 3)):
    numerical = integrate_pair(
        lambda r1, r2, r12: r1**(l-1) * r2**(m-1) * r12**(n-1)
        * np.exp(-a0*r1 - b0*r2 - c0*r12), rho, rho_weight)
    derived = float(derivative_integral(l, m, n, a0, b0, c0))
    assert np.isclose(numerical, derived, rtol=1e-6)

# Exact helium matrices at alpha=1, divided by the first overlap.
Z = 2
reference_norm = derivative_integral(1, 1, 1, 2, 2, 0)


def J(l, m, n):
    return sp.simplify(
        derivative_integral(l, m, n, 2, 2, 0) / reference_norm)


S_exact, T_exact, V_exact = (sp.zeros(2) for _ in range(3))
for i in range(2):
    for j in range(2):
        N = i + j
        S_exact[i, j] = J(1, 1, N + 1)
        V_exact[i, j] = (-Z * (J(0, 1, N + 1) + J(1, 0, N + 1))
                         + J(1, 1, N))
        T_exact[i, j] = J(1, 1, N + 1)
        if i * j:
            T_exact[i, j] += i * j * J(1, 1, N - 1)
        if N:
            T_exact[i, j] -= sp.Rational(N, 2) * (
                J(2, 1, N - 1) + J(0, 1, N + 1) - J(0, 3, N - 1))
S1, T1, V1 = (np.array(M.tolist(), dtype=float)
              for M in (S_exact, T_exact, V_exact))
power = np.add.outer(np.arange(2), np.arange(2))


def helium_matrices(alpha):
    scale = alpha**(-power.astype(float))
    return S1 * scale, T1 * alpha**2 * scale, V1 * alpha * scale


def lowest_energy(alpha):
    S, T, V = helium_matrices(alpha)
    return eigh(T + V, S, eigvals_only=True)[0]


optimum = minimize_scalar(lowest_energy, bounds=(1.4, 2.3),
                          method="bounded", options={"xatol": 1e-9})
assert optimum.success
alpha, energy = optimum.x, optimum.fun
S, T, V = helium_matrices(alpha)
vector = eigh(T + V, S)[1][:, 0]
kappa = vector[1] / vector[0]
kinetic = vector @ T @ vector / (vector @ S @ vector)
potential = vector @ V @ vector / (vector @ S @ vector)
assert abs(energy + kinetic) < 1e-5
alpha_plain = -V1[0, 0] / (2 * T1[0, 0])
energy_plain = T1[0, 0]*alpha_plain**2 + V1[0, 0]*alpha_plain
assert energy < energy_plain


def trial(position1, position2):
    r1 = np.sqrt(sum(u*u for u in position1))
    r2 = np.sqrt(sum(u*u for u in position2))
    r12 = np.sqrt(sum((u-v)**2 for u, v in zip(position1, position2)))
    return (1 + kappa*r12) * np.exp(-alpha*(r1 + r2))


def energy_density(r1, r2, r12):
    """psi times H psi, with Cartesian finite-difference Laplacians."""
    cos_angle = np.clip((r1**2 + r2**2 - r12**2) / (2*r1*r2), -1, 1)
    sin_angle = np.sqrt(1 - cos_angle**2)
    zero = np.zeros_like(r1)
    coordinates = [zero, zero, r1, r2*sin_angle, zero, r2*cos_angle]
    psi = trial(coordinates[:3], coordinates[3:])
    step = 2e-4
    laplacian = np.zeros_like(r1)
    for axis in range(6):
        for sign in (-1, 1):
            moved = coordinates.copy()
            moved[axis] = moved[axis] + sign * step
            laplacian += (trial(moved[:3], moved[3:]) - psi) / step**2
    return psi * (-laplacian/2 + (-Z/r1 - Z/r2 + 1/r12)*psi)


rho, rho_weight = laguerre_nodes(2 * alpha)
norm_grid = integrate_pair(
    lambda r1, r2, r12: ((1+kappa*r12)*np.exp(-alpha*(r1+r2)))**2,
    rho, rho_weight)
energy_grid = integrate_pair(energy_density, rho, rho_weight) / norm_grid
# Finite differences lose accuracy inside tiny regions around the cusps.
assert abs(energy_grid - energy) < 5e-5

hartree_ev = physical_constants["Hartree energy in eV"][0]
print(f"Jacobian magnitude (dimensionless): {jacobian}")
print(f"Parameters a, b, c (1/bohr): {a0:.1f}, {b0:.1f}, {c0:.1f}")
print(f"Pair sums a+b, b+c, c+a (1/bohr): "
      f"{a0+b0:.1f}, {b0+c0:.1f}, {c0+a0:.1f}")
print(f"G, closed form (bohr^3): {exact:.8f}")
print(f"G, Fourier integral (bohr^3): {fourier:.8f}")
print(f"G, spatial quadrature (bohr^3): {spatial:.8f}")
print(f"G, Monte Carlo (bohr^3): {monte_carlo:.3f}")
print(f"Monte Carlo standard error (bohr^3): {standard_error:.3f}")
print(f"Negative c used with same a, b (1/bohr): {negative_c:.1f}")
print(f"G at negative c, closed form (bohr^3): "
      f"{closed_form(a0, b0, negative_c):.6f}")
print(f"G at negative c, quadrature (bohr^3): {negative_value:.6f}")
print(f"Divergence test a, b, c (1/bohr): "
      f"{a0:.1f}, {edge_b:.1f}, {edge_c:.1f}")
print("Divergence test interval of r1+r2 (bohr): "
      f"{30-10:.0f} to {30+10:.0f}")
print(f"Growth per cutoff length, quadrature (bohr^2): {growth:.6f}")
print(f"Growth per cutoff length, formula (bohr^2): {growth_formula:.6f}")
print(f"Helium nuclear charge Z (elementary charges): {Z}")
for name, matrix in (("S", S_exact), ("T", T_exact), ("V", V_exact)):
    print(f"{name}00, {name}01, {name}11 at alpha=1, S00=1 "
          f"(atomic units): {matrix[0,0]}, {matrix[0,1]}, {matrix[1,1]}")
print(f"Optimal alpha with kappa=0 (1/bohr): {alpha_plain:.6f}")
print(f"Energy with kappa=0 (hartree): {energy_plain:.8f}")
print(f"Optimal alpha with r12 term (1/bohr): {alpha:.6f}")
print(f"Optimal kappa (1/bohr): {kappa:.6f}")
print(f"Kinetic energy (hartree): {kinetic:.6f}")
print(f"Potential energy (hartree): {potential:.6f}")
print(f"Energy with r12 term (hartree): {energy:.8f}")
print(f"Energy with r12 term (eV): {energy*hartree_ev:.5f}")
print(f"Energy from finite-difference H (hartree): {energy_grid:.6f}")
print(f"Energy lowering from r12 term (hartree): "
      f"{energy_plain-energy:.8f}")
print("verified")
```

Output:

```
Jacobian magnitude (dimensionless): 1/4
Parameters a, b, c (1/bohr): 1.3, 0.7, 0.5
Pair sums a+b, b+c, c+a (1/bohr): 2.0, 1.2, 1.8
G, closed form (bohr^3): 36.55409037
G, Fourier integral (bohr^3): 36.55409037
G, spatial quadrature (bohr^3): 36.55409038
G, Monte Carlo (bohr^3): 36.570
Monte Carlo standard error (bohr^3): 0.104
Negative c used with same a, b (1/bohr): -0.4
G at negative c, closed form (bohr^3): 292.432723
G at negative c, quadrature (bohr^3): 292.432723
Divergence test a, b, c (1/bohr): 1.3, 0.4, -0.4
Divergence test interval of r1+r2 (bohr): 20 to 40
Growth per cutoff length, quadrature (bohr^2): 103.211546
Growth per cutoff length, formula (bohr^2): 103.211549
Helium nuclear charge Z (elementary charges): 2
S00, S01, S11 at alpha=1, S00=1 (atomic units): 1, 35/16, 6
T00, T01, T11 at alpha=1, S00=1 (atomic units): 1, 25/16, 4
V00, V01, V11 at alpha=1, S00=1 (atomic units): -27/8, -13/2, -253/16
Optimal alpha with kappa=0 (1/bohr): 1.687500
Energy with kappa=0 (hartree): -2.84765625
Optimal alpha with r12 term (1/bohr): 1.849685
Optimal kappa (1/bohr): 0.365796
Kinetic energy (hartree): 2.891121
Potential energy (hartree): -5.782241
Energy with r12 term (hartree): -2.89112072
Energy with r12 term (eV): -78.67140
Energy from finite-difference H (hartree): -2.891124
Energy lowering from r12 term (hartree): 0.04346447
verified
```
